# Charge self-regulation of a d shell and oxidation states from occupations

## One metal orbital and one ligand orbital

Take one d orbital and one ligand p orbital of a single spin, orthonormal to each other, with the p level as the zero of energy. Let $\Delta=\varepsilon_d-\varepsilon_p>0$, and let $t$ be the coupling. The Hamiltonian and its energies are

$$
h=\begin{pmatrix}\Delta & t\\ t&0\end{pmatrix},\qquad
E_\pm=\tfrac12(\Delta\pm R),\qquad R=\sqrt{\Delta^2+4t^2}.
$$

The d weight of a normalized eigenstate is the derivative of its energy with respect to the d level, because $\Delta$ multiplies the d projector in $h$. For the bonding state this gives

$$
w=\frac{\partial E_-}{\partial\Delta}=\frac12\left(1-\frac{\Delta}{R}\right),
$$

and for the antibonding state $1-w$.

With two electrons, both states are filled and the d occupation is $w+(1-w)=1$, whatever the coupling. With one electron it is $w$, a fraction below one half. Formally the first case is d¹ and the second d⁰, since the ligand is counted as a closed shell in both. At a fixed level, the d orbital loses $1-w$ of an electron.

The level does not stay fixed. When the d orbital loses charge, the remaining d electrons are repelled less and $\Delta$ falls. The bonding state, still filled, then takes on more d character:

$$
\frac{\partial w}{\partial\Delta}
=-\frac12\left(\frac1R-\frac{\Delta^2}{R^3}\right)
=-\frac12\,\frac{R^2-\Delta^2}{R^3}
=-\frac{2t^2}{R^3}.
$$

Part of the lost charge therefore returns through an orbital from which no electron was removed. This is charge self-regulation. The returning charge flows from ligand to metal, so it is ligand donation. The term back-donation properly belongs to the opposite flow, from filled metal orbitals into empty ligand orbitals, which appears below as a small correction.

The two cases differ clearly in their occupation, 1 against $w$, even if a full shell with many such bonds shows almost no change in total charge.

## The octahedral cluster

Now take five d orbitals and the 18 p orbitals of six ligands at distance $R_0$, in a rigid octahedron. The basis is orthonormal and the state is a single determinant. The ligands are counted as closed shells with 36 electrons, and $m$ further electrons are assigned to the metal.

The 3z²−r² orbital couples to the p orbitals that point along the bonds. The amplitude is $V_{pd\sigma}$ for each of the two axial ligands and $-\tfrac12V_{pd\sigma}$ for each of the four equatorial ones. The squared coupling to the normalized ligand combination is the sum of squares, $(2+4\cdot\tfrac14)V_{pd\sigma}^2=3V_{pd\sigma}^2$. The xy orbital couples to one transverse p orbital on each of four ligands, with magnitude $|V_{pd\pi}|$, which gives $4V_{pd\pi}^2$. The symmetry partners have the same couplings, so

$$
t_\sigma=\sqrt3\,|V_{pd\sigma}|\ \ (e_g),\qquad t_\pi=2|V_{pd\pi}|\ \ (t_{2g}).
$$

Different d orbitals meet mutually orthogonal ligand combinations. Without p-p hopping, the cluster splits into five copies of the two-level problem for each spin, plus 13 uncoupled p orbitals.

The 36 ligand electrons fill all bonding and uncoupled states. The antibonding energy $\tfrac12(\Delta+R)$ grows with $t$, so for $t_\pi<t_\sigma$ the remaining electrons enter the $t_{2g}$ antibonding states. I take $m\le3$ with parallel spins, as Hund's rule requires, but leave exchange splitting out of the levels. Of the six $t_{2g}$ spin-orbitals, $m$ have both partners filled and $6-m$ have only the bonding one. All four $e_g$ spin-orbitals have only the bonding one. Hence

$$
N_d=m+(6-m)\,w_\pi+4\,w_\sigma .\tag{1}
$$

## How the level follows the charge

In mean field, let the d level rise by $U$ per d electron. This shift is common to all d orbitals and includes each electron's action on itself. Let $V$ be the repulsion between a metal and a ligand electron, and $u_L$ the potential at a ligand per electron spread evenly over the ligand shell. With $N_L$ ligand electrons,

$$
\varepsilon_d=\text{const}+UN_d+VN_L,\qquad
\varepsilon_p=\text{const}+VN_d+u_LN_L .
$$

Subtracting, and measuring from a reference state,

$$
\Delta=\Delta_{\rm ref}+(U-V)(N_d-N_{\rm ref})+(V-u_L)(N_L-N_{L,\rm ref}).
$$

Charges outside the cluster are assumed to shift both levels equally. In atomic units, $V=1/R_0$ for point charges. An electron shared by six ligands puts one sixth on each. At a given ligand, four others lie at $\sqrt2R_0$ and one at $2R_0$, so with on-site ligand repulsion $u_p$

$$
u_L=\frac{u_p}{6}+\frac{1}{6R_0}\left(\frac{4}{\sqrt2}+\frac12\right).
$$

The last term in $\Delta$ vanishes if $u_L=1/R_0$, that is, if $u_p=(6-4/\sqrt2-1/2)/R_0\approx2.67/R_0$. I take this matched value first and vary it later. Then

$$
\Delta=\Delta_{\rm ref}+U_{\rm eff}(N_d-N_{\rm ref}),\qquad U_{\rm eff}=U-V. \tag{2}
$$

Equations (1) and (2) have one common solution for $U_{\rm eff}>0$. Insert (2) into (1) and subtract $N_d$: the resulting function decreases steadily with $N_d$, since $w$ falls as $\Delta$ rises. It is positive at $N_d=0$ and negative at $N_d=10$, so it has a single zero.

## The regulation law

Let $m$ vary continuously, as a fractional filling of the $t_{2g}$ antibonding level. From (1), at fixed $\Delta$, $\partial N_d/\partial m=1-w_\pi$. At fixed $m$, the derivative of $w$ found above gives

$$
\chi\equiv-\frac{\partial N_d}{\partial\Delta}
=(6-m)\frac{2t_\pi^2}{(\Delta^2+4t_\pi^2)^{3/2}}
+4\,\frac{2t_\sigma^2}{(\Delta^2+4t_\sigma^2)^{3/2}} .
$$

The total change is $dN_d=(1-w_\pi)\,dm-\chi\,d\Delta$, and (2) gives $d\Delta=U_{\rm eff}\,dN_d$. Collecting $dN_d$ on the left,

$$
\frac{dN_d}{dm}=\frac{1-w_\pi}{1+U_{\rm eff}\,\chi}. \tag{3}
$$

The numerator is static covalence: the electron comes from an orbital that is only partly d. The denominator is feedback.

Two limits show what each part does. If $t\ll\Delta$, then $w\approx t^2/\Delta^2$ and each term of $\chi$ is about $2t^2/\Delta^3$. When $U_{\rm eff}\chi\ll1$ as well, the slope approaches one and the d charge follows the formal count. This is the ionic limit. If instead $U_{\rm eff}\chi\gg1$, the slope is about $(1-w_\pi)/(U_{\rm eff}\chi)$. The gap then moves by whatever amount restores the charge, and $N_d$ hardly moves.

The same $\chi$ fixes which $U$ belongs in (3). Apply a small external shift $\delta$ to the d level at fixed $m$. Then $dN_d=-\chi(\delta+U_{\rm eff}\,dN_d)$, so

$$
\frac{dN_d}{d\delta}=-\frac{\chi}{1+U_{\rm eff}\chi}.
$$

The response with the potential frozen is $-\chi$. The difference of inverse responses, frozen minus self-consistent, is

$$
-\frac1\chi+\frac{1+U_{\rm eff}\chi}{\chi}=U_{\rm eff}.
$$

Within this model, linear response therefore returns the interaction before p-d rehybridization has screened it. Both this value and (3) assume the matched $u_L=V$. In general $N_L=36+m-N_d$, so linear response returns $U-2V+u_L$, this combination replaces $U_{\rm eff}$ in the denominator of (3), and the numerator becomes $1-w_\pi-\chi(V-u_L)$. An interaction already reduced by that screening would count the feedback twice in (3).

## Why eigenvalues equal to one count the formal electrons

The two-level argument used octahedral symmetry, but the count does not need it. Consider one spin with $L$ ligand orbitals and five d orbitals, all orthonormal, of which $L+m_s$ orthonormal combinations are filled. Let $P$ project on the filled states, $Q=1-P$ on the empty ones, and $P_d$ on the d shell. Within the d shell, the occupation matrix is

$$
n=P_dPP_d=1-P_dQP_d .
$$

There are $5+L-(L+m_s)=5-m_s$ empty states, so $Q$ has rank $5-m_s$, and $P_dQP_d=1-n$ has at most that rank. A $5\times5$ matrix of rank at most $5-m_s$ annihilates at least $m_s$ independent vectors. On these, $n$ acts as the identity. Thus $n$ has at least $m_s$ eigenvalues equal to one, for any distortion, crystal field or p-p hopping. The two spins together have at least $m=m_\uparrow+m_\downarrow$. The argument needs a single metal site and every state either filled or empty. If the electron of $m=1$ is spread evenly over the three degenerate $t_{2g}$ antibonding states, each has eigenvalue $w_\pi+(1-w_\pi)/3$, about 0.51 in the example below, and none is near one. With $N$ metal sites sharing ligands, $Q$ has rank $N(5-m_s)$ and the bound on one site is generally lost; a partly filled band gives fractional eigenvalues.

An eigenvalue of one marks a d direction that is absent from every empty state. The oxidation state depends on the number of such directions, while $N_d$ also contains the d weight of the bonding states. With $Z_v$ valence electrons in the neutral atom, and the remaining eigenvalues well below one,

$$
\text{oxidation state}=Z_v-(\text{number of eigenvalues near one}).
$$

The theorem was tested on a distorted octahedron with random p-p hopping, for $m_s$ from 0 to 5. For $m_s=3$ the eigenvalues are 0.09, 0.17 and three ones.

## How large the effect is

The example is a model metal with $Z_v=5$ and round parameters: $R_0=2.0$ Å, $V_{pd\sigma}=-1.5$ eV, $V_{pd\pi}=0.75$ eV and $U=15$ eV. The couplings are $t_\sigma=2.60$ eV and $t_\pi=1.50$ eV. The metal-ligand repulsion is $V=7.20$ eV, which leaves $U_{\rm eff}=7.80$ eV. The matched ligand repulsion is 19.2 eV. The reference is $\Delta_{\rm ref}=4$ eV at $N_{\rm ref}=4$ and $N_{L,\rm ref}=35$. Self-consistency gives:

| $m$ | Oxidation state | $\Delta$ (eV) | $w_\pi$ | $w_\sigma$ | $N_d$ |
|---|---|---|---|---|---|
| 3 | +2 | 4.19 | 0.093 | 0.186 | 4.02 |
| 2 | +3 | 2.56 | 0.175 | 0.279 | 3.82 |
| 1 | +4 | 1.64 | 0.260 | 0.349 | 3.70 |
| 0 | +5 | 1.04 | 0.336 | 0.402 | 3.62 |

For $m=3$, equation (1) reads $3+3(0.093)+4(0.186)=4.02$. For $m=0$ it reads $6(0.336)+4(0.402)=3.62$. Both agree with the table. Diagonalization of all 23 orbitals, iterated to self-consistency, agrees with the reduced formulas in every row.

The formal count falls by 3, the d charge by 0.40. The metal charge $Z_v-N_d$ rises from about +1.0 to +1.4 while the oxidation state rises from +2 to +5. The eigenvalues show the change plainly: the number equal to one goes from three to zero, and the largest fractional eigenvalue in the series is 0.40.

The balance between the end points has two parts. With the level frozen at its $m=3$ value, emptying three antibonding orbitals removes $3(1-0.093)=2.72$ electrons from the d shell. As the level sinks by 3.15 eV, the four $e_g$ bonding spin-orbitals return four times the rise of $w_\sigma$ and the six $t_{2g}$ ones six times the rise of $w_\pi$; with unrounded weights these are 0.862 and 1.454. The sum is 2.32, and the net loss is $2.72-2.32=0.40$.

The ligands lose the other 2.60 electrons, about 0.43 each. This does not contradict the mainly metallic character of the emptied orbitals, since the density change also includes the repolarization of every filled bond.

The weaker π bonds return more, and there are two reasons. They are more numerous, and each gains slightly more d weight, 0.242 against 0.216. The response per orbital, $2t^2/R^3$, tends to $1/(4t)$ when $\Delta\ll t$ and then favours weak coupling. For $\Delta\gg t$ it tends to $2t^2/\Delta^3$ and favours strong coupling. The sinking level carries the system towards the first regime.

Equation (3) shows regulation growing stronger along the series:

- At $m=2.5$, $\chi=0.417$ eV⁻¹ and the slope is $0.867/(1+7.80\times0.417)=0.204$.
- At $m=0.5$, $\chi=1.055$ eV⁻¹ and the slope is $0.701/(1+7.80\times1.055)=0.076$.

Finite differences of the full self-consistent cluster give the same slopes. In both cases the denominator, 4.3 and 9.2, does most of the work.

Changing $U_{\rm eff}$ confirms the cause. Without feedback the d shell loses 2.70 electrons between $m=3$ and $m=0$, so static covalence alone saves only a tenth of the formal change. The loss falls to 1.18 at 2 eV, 0.71 at 4 eV, 0.39 at 8 eV and 0.21 at 16 eV. The last doubling of $U_{\rm eff}$ nearly halves the loss, as the strong-feedback limit requires.

The residual change is less robust than its smallness. An on-site ligand repulsion of 15 eV instead of 19.2 eV makes $V-u_L$ positive. The loss of ligand electrons then lowers $\Delta$ further, more charge returns, and the d loss is 0.17. At 22 eV the sign is reversed and the loss is 0.54. Near constancy survives in both cases, but its precise degree depends on ligand electrostatics. Below about 12 eV even the sign changes, and the d charge rises on oxidation, by 0.32 at 8 eV and 0.59 at 5 eV.

## Where the reading becomes uncertain

**Empty outer orbitals.** Real ligands have empty orbitals above the p shell. Each one included in the basis adds an empty state, so with $K$ of them the rank argument guarantees only $m_s-K$ exact ones per spin, and none once $K\ge m_s$. The other counted eigenvalues can then fall below one. Couple a filled $t_{2g}$ pair to an outer orbital at energy $E_o$ with strength $\tau$. In the empty state of energy $E$, the p row gives $c_p=t_\pi c_d/E$. The d row gives

$$
\left(E-\Delta-\frac{t_\pi^2}{E}\right)c_d=\tau c_o .
$$

To leading order in $\tau$, $E\approx E_o$ and $c_o\approx1$, so the eigenvalue is

$$
\lambda=1-c_d^2\approx1-\left(\frac{\tau}{E_o-\Delta-t_\pi^2/E_o}\right)^2 .
$$

This is genuine back-donation. With the outer orbital 10 eV above the d level and $\tau=1$ eV, both the estimate and diagonalization give 0.99. A low-lying acceptor orbital would reduce the eigenvalue more, and the expansion fails when the denominator becomes comparable to $\tau$.

**Projectors.** Suppose the projector function is $\sqrt s\,|d\rangle+\sqrt{1-s}\,|x\rangle$, with $d$ completely filled and $x$ completely empty and normalized. Since $P|x\rangle=0$, the cross terms vanish and the measured occupation is $s$. An eigenvalue of 0.95 may therefore describe an imperfect projector and not a partial hole.

**Ligand holes.** At $\Delta=0$ the bonding state is half d, and for $\Delta<0$ it is mainly d. With the gap held at −4 eV and $m=0$, the $e_g$ and $t_{2g}$ eigenvalues are 0.80 and 0.90. The closed-shell ligand count says d⁰, while the eigenvalues resemble a nearly full d shell with holes on the ligands. This is a deliberately extreme case at fixed gap, not a self-consistent state of the example. It shows that a count needs a clear separation between the eigenvalues near one and the rest. When they merge, an integer oxidation state is a convention that the occupations do not settle.

## What to do in a calculation

Diagonalize the on-site d occupation matrix for each spin, and count the eigenvalues near one. This works for insulating states with localized, integer orbital filling; in metallic, mixed-valence or symmetry-averaged (smeared) solutions the formal electrons are spread over several fractional eigenvalues and the count fails. Do not infer the oxidation state from the total d charge: in the example, the step from +4 to +5 changes it by less than 0.1. Look at the largest eigenvalue that is not counted. If it is also high, examine the empty states for ligand character. When comparing compounds, keep the projectors the same.

The same eigenvalues decide what a Hubbard correction does. In its rotationally invariant form with one parameter $U_H$,

$$
E_U=\frac{U_H}{2}\sum_i\lambda_i(1-\lambda_i),\qquad
\frac{\partial E_U}{\partial\lambda_i}=U_H\left(\tfrac12-\lambda_i\right).
$$

Eigenvalues of one cost nothing; the covalent fractions do. For $m=3$ the sum is $3(0.093)(0.907)+4(0.186)(0.814)=0.86$. For $m=0$ it is $6(0.336)(0.664)+4(0.402)(0.598)=2.30$. At unrelaxed occupations, the correction therefore raises the formal d⁰ state relative to d³ by $\tfrac12(2.30-0.86)=0.72$ eV for each eV of $U_H$, although d⁰ has no formal d electrons. The derivative shows the accompanying change in the orbitals: levels with $\lambda<\tfrac12$ are pushed up, which at a given common gap reduces their covalent admixture.

A redox energy computed with such a correction thus contains a penalty on ligand donation. Check how it varies with $U_H$ and with the projectors, and compare the fractional eigenvalues of the two oxidation states before attributing the shift to localized electrons. The numerical output below lists the main values used here.

## Numbers as computed

```
bond length 2.0 angstrom; V_pd_sigma -1.5 eV; V_pd_pi 0.75 eV
t_sigma 2.598 eV; t_pi 1.500 eV
U on site 15.0 eV; V metal-ligand 7.20 eV; U_eff 7.80 eV
matched ligand on-site repulsion 19.23 eV
reference gap 4.0 eV at N_d 4.0 and 35.0 ligand electrons
metal valence electrons 5
m=3: N_d 4.025, gap 4.191 eV, w_pi 0.093, w_sigma 0.186, ligand electrons 34.975
     eigenvalues near one 3, oxidation state +2, sum lambda(1-lambda) 0.860
m=2: N_d 3.816, gap 2.564 eV, w_pi 0.175, w_sigma 0.279, ligand electrons 34.184
     eigenvalues near one 2, oxidation state +3, sum lambda(1-lambda) 1.382
m=1: N_d 3.698, gap 1.641 eV, w_pi 0.260, w_sigma 0.349, ligand electrons 33.302
     eigenvalues near one 1, oxidation state +4, sum lambda(1-lambda) 1.871
m=0: N_d 3.621, gap 1.043 eV, w_pi 0.336, w_sigma 0.402, ligand electrons 32.379
     eigenvalues near one 0, oxidation state +5, sum lambda(1-lambda) 2.299
m 3->0: d charge lost at frozen level 2.720, returned 2.316
   returned by sigma orbitals 0.862, by pi orbitals 1.454
   net d loss 0.404, ligand loss 2.596 electrons
   net d loss per formal electron 0.135
m=2.5: gap 3.249 eV, 1-w_pi 0.867, chi 0.417 per eV
     dN_d/dm formula 0.2041, finite difference 0.2041
m=0.5: gap 1.315 eV, 1-w_pi 0.701, chi 1.055 per eV
     dN_d/dm formula 0.0759, finite difference 0.0759
U_eff  0.0 eV: d loss for m 3->0 2.700 electrons
U_eff  2.0 eV: d loss for m 3->0 1.184 electrons
U_eff  4.0 eV: d loss for m 3->0 0.713 electrons
U_eff  8.0 eV: d loss for m 3->0 0.395 electrons
U_eff 16.0 eV: d loss for m 3->0 0.208 electrons
ligand repulsion 15 eV: N_d(m=3) 4.026, N_d(m=0) 3.855
ligand repulsion 22 eV: N_d(m=3) 4.024, N_d(m=0) 3.488
distorted cluster, m=3, spin-up eigenvalues 0.0936 0.1731 1.0000 1.0000 1.0000
outer orbital 10 eV above d, coupling 1 eV: eigenvalue 0.9900, estimate 0.9897
gap -4 eV, m=0: e_g eigenvalue 0.805, t2g 0.900
```
